\section*{Polar importance sampling of Fröhlich scattering over a Brillouin zone}

\section{Integrating the Fröhlich singularity}

An electron at the conduction-band minimum of a polar wide-gap semiconductor has two dealings with longitudinal optical (LO) phonons. It can absorb one, which limits its low-field lifetime, and it can emit and reabsorb a virtual one, which lowers its energy. Both processes are sums over phonon wavevectors $\mathbf q$ in the Brillouin zone, and both contain a coupling that grows as $1/q^2$. The integrals converge, because the volume element supplies $q^2dq$. Whether a Monte Carlo estimate has a finite variance is a separate question, since the variance contains the square of the integrand.

\subsection{Model and target integrals}

Take one electron in an isotropic parabolic band, $E=\beta q^2$ with $\beta=\hbar^2/2m$, and a dispersionless LO phonon of energy $\hbar\omega$. Gaussian units are used. The coupling strength follows from electrostatics. For fixed charges, completing the square in the phonon coordinates gives a pair interaction with Fourier coefficient $-2|g_q|^2/\hbar\omega$. It must turn the high-frequency Coulomb interaction into the static one:
\begin{equation}
-\frac{2|g_q|^2}{\hbar\omega}=\frac{4\pi e^2}{Vq^2}\left(\frac1{\epsilon_0}-\frac1{\epsilon_\infty}\right)
\;\Rightarrow\;
|g_q|^2=\frac{2\pi e^2\hbar\omega\kappa}{Vq^2},
\end{equation}
with $\kappa=1/\epsilon_\infty-1/\epsilon_0$ and $V$ the crystal volume. Replacing $\sum_{\mathbf q}$ by $V\int d^3q/(2\pi)^3$ gives the common form
\begin{equation}
I=\int_{\rm BZ}d^3q\,\frac{A\,h(\mathbf q)}{q^2},\qquad A=\frac{2\pi e^2\hbar\omega\kappa}{(2\pi)^3}=\frac{e^2\hbar\omega\kappa}{4\pi^2}.
\end{equation}

For an electron at $\mathbf k=0$, the golden rule gives the absorption rate and second-order perturbation theory gives the zero-temperature shift:
\begin{align}
W&=\frac{2\pi N_{\rm ph}}{\hbar}I_W, & h_W&=L_\eta(\beta q^2-\hbar\omega),\\
\Delta E&=-I_S, & h_S&=\frac1{\hbar\omega+\beta q^2}.
\end{align}
Here $N_{\rm ph}$ is the Bose occupation, and $L_\eta(x)=(\eta/\pi)/(x^2+\eta^2)$ replaces the energy delta function, which randomly chosen points would never hit.

Define $q_0=\sqrt{\hbar\omega/\beta}$ and $\alpha=e^2\kappa q_0/(2\hbar\omega)$. For $\eta\to0$, $\int dq\,\delta(\beta q^2-\hbar\omega)=1/(2\beta q_0)$, so
\begin{equation}
W=\frac{2\pi N_{\rm ph}}{\hbar}\,\frac{4\pi A}{2\beta q_0}
=\frac{N_{\rm ph}e^2\omega\kappa}{\beta q_0}
=\frac{N_{\rm ph}e^2\kappa q_0}{\hbar}=2\alpha\omega N_{\rm ph}.
\end{equation}
The third form uses $\hbar\omega=\beta q_0^2$. For the shift, let $R(\mathbf n)$ be the distance from the zone centre to its boundary along the unit vector $\mathbf n$, let $X=R/q_0$, and let $\langle\cdot\rangle$ denote an average over solid angle. Then
\begin{equation}
I_S=4\pi A\left\langle\int_0^R\!\frac{dq}{\hbar\omega+\beta q^2}\right\rangle
=\frac{4\pi Aq_0}{\hbar\omega}\langle\arctan X\rangle
=\alpha\hbar\omega\,\frac2\pi\langle\arctan X\rangle .
\end{equation}
An unbounded zone gives $\Delta E=-\alpha\hbar\omega$.

At finite $k$, the absorption argument becomes $\beta(q^2+2kq\mu)-\hbar\omega$, where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. Integration over $\mu$ gives $1/(2\beta kq)$ for $q_-<q<q_+$, with $q_\pm=\sqrt{k^2+q_0^2}\pm k$. Since $q_+q_-=q_0^2$, $\ln(q_+/q_-)=2\,\mathrm{arsinh}(k/q_0)$, and
\begin{equation}
W(k)=\frac{2\pi N_{\rm ph}}{\hbar}\,\frac{2\pi A}{2\beta k}\ln\frac{q_+}{q_-}
=2\alpha\omega N_{\rm ph}\frac{\mathrm{arsinh}(k/q_0)}{k/q_0}.
\label{finitek}
\end{equation}

\subsection{Two samplers}

Let $\Omega$ be the zone volume. Uniform sampling has density $1/\Omega$ and weight $U=\Omega Ah/q^2$. Its mean is $I$, but
\begin{equation}
\mathrm E[U^2]=\Omega A^2\int_{\rm BZ}\frac{h^2}{q^4}d^3q
=4\pi\Omega A^2\left\langle\int_0^R\frac{h^2}{q^2}dq\right\rangle .
\end{equation}
If $h$ is continuous and $h(0)\ne0$, this diverges at small $q$.

The remedy is to draw $\mathbf n$ uniformly on the sphere, draw $u$ uniformly in $[0,1]$, and set $\mathbf q=uR(\mathbf n)\mathbf n$. Each ray from the centre of a convex zone crosses the boundary once, so the map covers the zone. The probability in $dq\,d\Omega_n$ is $dq\,d\Omega_n/(4\pi R)$. Division by $d^3q=q^2dq\,d\Omega_n$ gives
\begin{equation}
p(\mathbf q)=\frac1{4\pi R(\mathbf n)q^2},\qquad
Y=\frac{Ah/q^2}{p}=4\pi R(\mathbf n)A\,h(\mathbf q).
\end{equation}
The weight is bounded whenever $h$ is. No rejection step or small-$q$ cutoff is needed.

For a hexagonal prism with lattice constants $a$ and $c$, polar angle $\theta$ and azimuth $\varphi$,
\begin{equation}
R=\min\left[\frac{2\pi/(\sqrt3a)}{\sin\theta\,\max_j|\cos(\varphi-\varphi_j)|},\ \frac{\pi/c}{|\cos\theta|}\right],
\end{equation}
where $\varphi_j=30^\circ,90^\circ,150^\circ$ are the side-face normals. The algorithm is:
\begin{enumerate}
\item Draw $\cos\theta$ uniformly in $[-1,1]$, $\varphi$ in $[0,2\pi]$ and $u$ in $[0,1]$.
\item Compute $R$, set $q=uR$, and evaluate $Y=4\pi RAh$.
\item Average $N$ values of $Y$. The standard error is their sample standard deviation divided by $\sqrt N$.
\end{enumerate}

\subsection{Variance of the rate}

Let $M$ be the second moment of a weight divided by its squared mean. The relative variance of one sample is $M-1$. For the polar sampler,
\begin{equation}
M_p=\frac{\langle R\int_0^R h^2dq\rangle}{\langle\int_0^R h\,dq\rangle^2},
\label{mp}
\end{equation}
because $\mathrm E[Y^2]=\langle R^{-1}\int(4\pi RAh)^2dq\rangle$ and $I=4\pi A\langle\int h\,dq\rangle$. For uniform sampling with a hole $q<q_c$ removed,
\begin{equation}
M_u(q_c)=\frac{\Omega\langle\int_{q_c}^R h^2q^{-2}dq\rangle}{4\pi\langle\int_0^R h\,dq\rangle^2}.
\end{equation}

When $\eta\ll\hbar\omega$, the rate comes from a thin shell at $q_0$. Since $\int L_\eta^2dx=1/(2\pi\eta)$, the squared Lorentzian acts as $\delta/(2\pi\eta)$. The zone boundary lies far outside the shell, so
\begin{align}
M_p&\simeq\langle R\rangle\frac{1}{2\pi\eta}\frac1{2\beta q_0}(2\beta q_0)^2
=\frac{\langle R\rangle\hbar\omega}{\pi\eta q_0},\label{mprate}\\
M_{\rm shell}&\simeq\frac{\Omega}{4\pi}\frac{1}{2\pi\eta q_0^2}\,2\beta q_0
=\frac{\Omega\hbar\omega}{4\pi^2\eta q_0^3}.
\end{align}
Their ratio is the practical variance gain,
\begin{equation}
G=\frac{M_{\rm shell}}{M_p}=\frac{\Omega}{4\pi q_0^2\langle R\rangle}.
\end{equation}
It does not depend on $\eta$. Polar sampling places more points near the shell, but does not resolve the shell's width, and $M_p$ still grows as $1/\eta$.

The divergent core has $h_W(0)\simeq\eta/[\pi(\hbar\omega)^2]$. With $\beta q_0=\hbar\omega/q_0$, its contribution is
\begin{equation}
M_{\rm core}=\frac{\Omega h_W(0)^2}{4\pi q_c}(2\beta q_0)^2
=\frac{\Omega\eta^2}{\pi^3(\hbar\omega)^2q_0^2q_c}.
\end{equation}
It equals the shell contribution at
\begin{equation}
q_c^*=\frac{4q_0}{\pi}\left(\frac{\eta}{\hbar\omega}\right)^3.
\end{equation}
About one uniform point falls inside this radius when $N^*=3\Omega/(4\pi q_c^{*3})$. If $N\ll N^*$ but $N$ is still large enough to place many points in the shell, a typical run sees the finite shell variance, although the mathematical variance is infinite. A much smaller run usually misses the shell and reports far too small a variance.

\subsection{Variance of the level shift}

The virtual process has no resonance, and $h_S(0)=1/\hbar\omega$ is the largest value of $h_S$. With $x=q/q_0$ and
\begin{equation}
\int_0^X\frac{dx}{(1+x^2)^2}=\frac12\left[\arctan X+\frac X{1+X^2}\right],
\end{equation}
Eq.~(\ref{mp}) gives a finite polar moment:
\begin{equation}
M_p=\frac{\left\langle R\left[\arctan X+X/(1+X^2)\right]\right\rangle}{2q_0\langle\arctan X\rangle^2}.
\end{equation}

For uniform sampling, the distribution of the mean must replace the variance. A large normalized weight $t=U/I$ requires $q<(\Omega Ah_S(0)/It)^{1/2}$. The fraction of the zone inside that sphere is
\begin{equation}
P(U/I>t)\simeq Kt^{-3/2},\qquad
K=\frac{4\pi}{3\Omega}\left[\frac{\Omega Ah_S(0)}I\right]^{3/2}.
\end{equation}
The tail density is $\tfrac32Kt^{-5/2}$. Let $\phi(s)$ be the characteristic function of the relative error of an $N$-sample mean. At large $N$ and $s>0$, setting $y=st/N$ gives
\begin{align}
\ln\phi(s)&\simeq N\int_0^\infty\left(e^{ist/N}-1-\frac{ist}N\right)\frac{3K}{2t^{5/2}}dt\nonumber\\
&=\frac{3K}2\frac{s^{3/2}}{\sqrt N}\int_0^\infty\frac{e^{iy}-1-iy}{y^{5/2}}dy.
\end{align}
Two integrations by parts, whose boundary terms vanish, turn the last integral into $-\frac43\int_0^\infty e^{iy}y^{-1/2}dy=-\frac43\sqrt\pi\,e^{i\pi/4}$. Therefore
\begin{equation}
\ln\phi(s)\simeq-\sqrt{2\pi}\,K\,\frac{s^{3/2}}{\sqrt N}(1+i).
\end{equation}
The variable $s$ occurs as $s(\sqrt{2\pi}K)^{2/3}N^{-1/3}$, so the error has a stable distribution of index $3/2$ and width
\begin{equation}
\sigma_N=(\sqrt{2\pi}K)^{2/3}N^{-1/3}.
\end{equation}
Eight times as many samples halve the error. Polar sampling needs four times as many. The long tail towards large weights comes from rare points very near $q=0$.

\subsection{A GaN-like example}

The parameters are rough values typical of wurtzite GaN: $m=0.20\,m_e$, $\hbar\omega=90$ meV, $\epsilon_\infty=5.3$, $\epsilon_0=9.5$, $a=0.32$ nm and $c=0.52$ nm. The temperature is 300 K and the numerical half width is $\eta=5$ meV. With $\beta=0.1905$ eV\,nm$^2$ and $e^2=1.440$ eV\,nm,
\begin{align}
q_0&=\sqrt{0.090/0.1905}=0.687\ {\rm nm}^{-1},\nonumber\\
\alpha&=\frac{1.440\times0.08342\times0.6873}{2\times0.090}=0.459.
\end{align}
The occupation $N_{\rm ph}=0.0317$ then gives $W=3.98\times10^{12}$ s$^{-1}$. The unbounded-zone shift is $-0.459\times90=-41.3$ meV, and the finite zone gives $-39.4$ meV.

The zone has $\Omega=5379$ nm$^{-3}$ and $\langle R\rangle=10.37$ nm$^{-1}$. For the rate,
\begin{align}
M_p&\simeq\frac{10.37\times90}{\pi\times5\times0.687}=86.5,\nonumber\\
G&=\frac{5379}{4\pi(0.687)^2\,10.37}\simeq87.
\end{align}
Each sampler was run 400 times with 50\,000 points per run. The pooled samples gave $M_p=86.8$, $M_u=7175$ against the shell value 7553, and a variance gain of 84. The polar rate agreed with the closed form to 0.1\%. The uniform rate was 4.6\% low. Its expected standard error over $2\times10^7$ points is $\sqrt{7552/(2\times10^7)}=1.9\%$, so this is a deviation of a little over two standard errors. A uniform run of this size places only about two points within $\pm\eta$ of the shell energy, so the variance reported by one run is only a rough guide; the comparison with the shell value rests on the pooled samples. The core becomes comparable with the shell near $N^*=3.8\times10^{14}$, far beyond these runs.

The interquartile range (IQR), the width containing the middle half of the run means, is useful even when the variance is infinite. Relative to the integral it was:
\begin{center}
\begin{tabular}{lcc}
Quantity & Uniform & Polar\\
Absorption rate & 48\% & 5.8\%\\
Level shift & 32\% & 1.24\%
\end{tabular}
\end{center}
For the shift, the largest sample variance among the uniform runs was 286 times the median, against 1.05 for polar runs. A single uniform run therefore gives no dependable standard error.

The predicted tail can be evaluated from the same numbers. Since $\langle\arctan X\rangle=(\pi/2)(39.43/41.28)=1.500$,
\begin{align}
\frac{\Omega Ah_S(0)}{I_S}&=\frac{5379}{4\pi(0.687)(1.500)}\simeq415\ {\rm nm}^{-2},\nonumber\\
K&=\frac{4\pi}{3(5379)}(415)^{3/2}\simeq6.6.
\end{align}
Thus $\sigma_N\simeq6.5N^{-1/3}$. Independently generated stable variates have an IQR of about 2.11 in units of $\sigma_N$, so the predicted IQR is $13.7N^{-1/3}$.

This law was tested with 2000 simulated runs at each of $N=10^7$, $10^8$ and $10^9$. Points with $q<0.3q_0$ were drawn explicitly, with a binomial number per run. The sum of the many bounded outside weights was drawn from its normal limit. The IQRs were 6.07\%, 2.96\% and 1.35\%. The fitted exponent was $-0.327$, against $-1/3$, and the predicted width at $N=10^9$ was 1.37\%.

Now require half the IQR to be 1\%. This criterion measures the spread of the runs, not their distance from the true value: the stable law is skewed, and most uniform runs underestimate the size of the shift. For a normal error this half-width is 0.6745 standard deviations, hence
\begin{equation}
N=\frac{0.6745^2(M-1)}{0.01^2}.
\end{equation}
The rate needs $3.9\times10^5$ polar or $3.4\times10^7$ uniform points. The shift needs $1.9\times10^4$ polar points, while the stable law gives $(13.71/0.02)^3=3.2\times10^8$ uniform points. The rate gains a factor of about 90 and the shift about 17\,000. The latter factor changes with the requested precision, because the two errors have different exponents.

\subsection{Errors that more samples do not remove}

\paragraph{Broadening.} Write $L_\eta=\pi^{-1}\,\mathrm{Im}\,(\beta q^2-\zeta)^{-1}$ with $\zeta=\hbar\omega+i\eta$. Closing the contour in the upper half-plane gives
\begin{equation}
\int_0^\infty L_\eta\,dq=\frac12\,\mathrm{Re}\frac1{\sqrt{\beta\zeta}}
\simeq\frac1{2\beta q_0}\left[1-\frac38\left(\frac{\eta}{\hbar\omega}\right)^2\right].
\end{equation}
The absorption bias is 0.12\%. Emission is more delicate. An electron at $k=0$ cannot emit a real phonon, but putting $\zeta=-\hbar\omega+i\eta$ in the same integral gives a tail $\eta/(2\hbar\omega)$ times the absorption integral. The emission factor $N_{\rm ph}+1$ magnifies it:
\begin{equation}
\frac{W_{\rm false}}W\simeq\frac{\eta}{2\hbar\omega}\frac{N_{\rm ph}+1}{N_{\rm ph}}
=\frac5{180}\,\frac{1.0317}{0.0317}\simeq0.90.
\end{equation}
Emission must therefore be excluded below threshold, or given a broadening without such tails. Polar sampling would otherwise converge efficiently to nearly twice the correct rate.

\paragraph{Thermal electrons.} At the mean thermal energy, 38.8 meV, $k=0.451$ nm$^{-1}$. Equation~(\ref{finitek}) gives $3.74\times10^{12}$ s$^{-1}$, and a polar run gives $3.75\times10^{12}$ s$^{-1}$. About 7\% of Maxwell-distributed electrons lie above $\hbar\omega$ and can really emit. Detailed balance makes the average emission and absorption rates equal, and both evaluate to $3.76\times10^{12}$ s$^{-1}$. Real emission thus doubles the average LO out-scattering rate.

\paragraph{Carriers and impurities.} At $10^{17}$ cm$^{-3}$, static Debye screening multiplies the squared coupling by $[q^2/(q^2+q_s^2)]^2$, where $q_s^2=4\pi e^2n/(\epsilon_\infty k_BT)$ and $n$ is the carrier density. In this static model the rate falls by 5.4\%. This overstates the change: the Debye form needs $\beta q^2\ll k_BT$, while $\beta q_0^2=\hbar\omega=3.5\,k_BT$, and the phonon field oscillates at $\omega$ instead of being static. At small $q$ the carriers respond through the plasmon, whose energy $\hbar\omega_p=11$ meV is well below $\hbar\omega$. The relative dielectric function then tends to $1-\omega_p^2/\omega^2$, and the factor on the squared coupling to its inverse square, about 1.03. This is a slight enhancement, so with dynamic screening the $1/q^2$ singularity and the infinite uniform variance remain. In the static model the uniform variance of the shift becomes finite, but $M_u$ is still above 1000, against 5.3 for unscreened polar sampling. (The printed value 1183 extends the radial integrals to infinity; the finite zone makes it somewhat larger.) The density is 4.5\% of the effective density of states, so degeneracy is weak.

In the Born approximation, an equal density of singly charged impurities adds a momentum-relaxation rate
\begin{equation}
W_i=\frac{2\pi n}{\hbar}\!\int\!\frac{d^3k'}{(2\pi)^3}\!\left[\frac{4\pi e^2}{\epsilon_0(q^2+q_D^2)}\right]^2\!(1-\cos\theta)\,\delta(E_{k'}-E_k),
\end{equation}
where $\mathbf q=\mathbf k'-\mathbf k$, $\theta$ is the scattering angle and $q_D^2=4\pi e^2n/(\epsilon_0k_BT)$. At thermal $k$ it is $2.3\times10^{12}$ s$^{-1}$, or 62\% of the LO absorption rate there. This is a rough estimate, because the Born approximation needs $ka_B\gg1$, while the effective Bohr radius $a_B=2\beta\epsilon_0/e^2=2.5$ nm gives $ka_B\simeq1.1$. With a rough deformation potential of 8 eV and elastic constant of 390 GPa, acoustic phonons add $3.9\times10^{11}$ s$^{-1}$, about 10\%. Piezoelectric scattering is left out.

\paragraph{Band structure.} A nonparabolic band $E(1+bE)=\beta q^2$ with $b=0.2$ eV$^{-1}$ raises the rate by 2.7\% if the overlap factor is kept at one. This is the increase of $dq/dE$ at the energy shell; the factor $q^2$ in the density of states cancels against the coupling. In a two-band model with the same dispersion, the squared overlap with the state at $k=0$ is $(1+bE)/(1+2bE)$, which leaves a rise of only 0.9\%. In the parabolic band, a 10\% heavier axial mass raises the rate by 1.6\%. The shift is less secure: 14.7\% of it comes from intermediate states with band energies above 1 eV, and the parabola reaches 6.95 eV at the nearest zone face, where it is not a credible band. The difference between $-41.3$ and $-39.4$ meV is therefore a property of the truncated model. Terms of higher order in $\alpha$ are also omitted.

\paragraph{Comparison with a device material.} The scale $e/(mW)$ is about 2200 cm$^2$/Vs. Good bulk n-type GaN has a room-temperature electron mobility of roughly 1000 cm$^2$/Vs. The scale counts absorption at $k=0$ alone and does not solve the transport equation. Putting the thermal average of absorption plus emission in place of $W$ would roughly halve it, but that overstates the effect of emission on the mobility: a mobility averages relaxation times with weight $E^{3/2}e^{-E/k_BT}$, not rates. Only electrons above $\hbar\omega$ can emit. They are 7\% by number and 22\% under this weight, so emission removes roughly that share from a relaxation-time estimate. Such an estimate also omits in-scattering, which preserves part of the momentum and raises the mobility. Impurities at the density above also lower the mobility. The drift speed obtained from this scale would reach the thermal speed at 12 kV/cm, so the low-field picture requires much smaller fields. A transistor channel with a dense two-dimensional electron gas needs different wavefunctions and screening, and these numbers do not describe it.

\subsection{Conditions for using the polar map}

The variance bound holds for a bounded $h$ and a convex zone with the singular point inside it, provided $R$ is measured from that point. A general band energy or overlap factor can enter $h$ without changing the map. If $\eta\to0$, however, $h_W$ is no longer bounded and Eq.~(\ref{mprate}) diverges. For absorption, the energy shell should then be located along each ray and its delta function integrated analytically. At $k=0$ in the isotropic band this leaves the same radial integral on every ray, so the directional variance vanishes. For real emission above threshold, the same step gives unbounded weights on rays nearly tangent to the shell, and the variance diverges logarithmically. The numerical output lists the main values used here.

\section*{Computed results}
\begin{verbatim}
mass 0.20 m_e; LO energy 90 meV; T 300 K
eps_inf 5.3; eps_0 9.5; a 0.32 nm; c 0.52 nm
Lorentzian half width eta: 5.0 meV
beta: 0.1905 eV nm^2; e^2: 1.4400 eV nm
kappa: 0.08342; q0: 0.6873 1/nm
alpha: 0.4587; phonon number: 0.03174
zone volume: 5379.1 1/nm^3; mean R: 10.371 1/nm
absorption rate, closed form k=0: 3.9815e+12 1/s
absorption rate, polar runs: 3.9784e+12 1/s
absorption rate, uniform runs: 3.7978e+12 1/s
shift, unbounded zone: -41.281 meV
shift, finite zone formula: -39.431 meV
shift, polar runs: -39.438 meV
shift, uniform runs: -37.597 meV
M polar shift, formula / sample: 5.263 / 5.265
M polar rate, narrow law / ray integral / sample: 86.45 / 86.75 / 86.76
M uniform rate, shell law / sample: 7553 / 7175
rate variance gain, law / sample: 87.4 / 83.7
rate: core equals shell at hole 1.495e-04 1/nm
rate: divergence visible near N = 3.84e+14
repeated runs: 400, samples in each: 50000
shift relative IQR, uniform / polar: 32.40 / 1.24 percent
rate relative IQR, uniform / polar: 48.46 / 5.78 percent
shift variance max/median, uniform / polar: 286.4 / 1.049
uniform shift, N=1e+07: relative IQR 6.065 percent
uniform shift, N=1e+08: relative IQR 2.963 percent
uniform shift, N=1e+09: relative IQR 1.347 percent
fitted uniform error exponent: -0.3267
stable-law IQR coefficient: 13.711; at N=1e9: 1.371 percent
N for 1% half-IQR, shift uniform / polar: 3.22e+08 / 1.94e+04
N for 1% half-IQR, rate uniform / polar: 3.44e+07 / 3.90e+05
thermal k: 0.4512 1/nm; energy: 38.78 meV
rate at thermal k, polar / formula: 3.7461e+12 / 3.7400e+12 1/s
false emission / absorption at k=0: 0.902
Maxwell mean absorption / emission: 3.7567e+12 / 3.7567e+12 1/s
electrons above LO energy: 7.31 percent
carrier and impurity density: 1.0e+17 cm^-3
static screening factor on rate: 0.9464
plasmon energy: 11.41 meV; n/Nc: 0.0446
M uniform shift with static screening: 1183
impurity momentum relaxation at thermal k: 2.334e+12 1/s
acoustic inputs: 8 eV, 390 GPa; rate 3.892e+11 1/s
nonparabolicity 0.2 1/eV: rate factor 1.0268
axial mass 10% larger: rate factor 1.0158
shift from intermediate energies above 1 eV: 14.7 percent
parabolic energy at nearest face: 6.95 eV
mobility scale e/(mW): 2209 cm2/Vs
field where drift scale reaches thermal speed: 11.82 kV/cm
\end{verbatim}
